# Why cold silicon Esaki diodes show conductance onsets at phonon energies: test program

```python
"""
Result under test: in a silicon tunnel (Esaki) diode the valence maximum and
the conduction valleys differ by a crystal momentum k0. A uniform field cannot
supply it cheaply, a phonon can, and at low temperature the phonon must be
emitted, so conductance steps appear at e|V| = phonon energy.

Symbols: H2 = hbar^2/(2 m0) in eV nm^2; masses in units of m0;
field = force on the electron in eV/nm; delta = mismatch left over (1/nm);
overlap J(delta) = integral of valence envelope * conduction envelope
* exp(i delta x); window(x) = x/(1-exp(-x/kT)), the energy window for a
transition whose energy surplus is x. Energies in eV unless a label says meV.
Material inputs are rough typical values; branch strengths are chosen.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.special import airy, expit
from scipy.optimize import brentq

mp.mp.dps = 40
H2 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
kB = sc.k / sc.e

# ---------------- rough silicon inputs ----------------
a_lat = 0.543            # nm
gap = 1.1                # eV, indirect
vertical_gap_si = 3.4    # eV, smallest vertical gap of the real bands
m_long, m_trans, m_val = 0.92, 0.19, 0.16
m_hole_dos = 0.6
eps_r = 11.7
doping = 0.1             # 1/nm^3, equal to 1e20 per cm^3
field = 0.3              # eV/nm, equal to 3 MV/cm
k_zone = 2 * np.pi / a_lat
k0 = 0.85 * k_zone
names = ["TA", "LA", "TO"]
omega = np.array([0.018, 0.046, 0.058])
strength = np.array([1.0, 0.5, 2.0])
LA_zone_edge = 0.051
deform = 5e10            # eV/m, equal to 5e8 eV/cm
density = 2330.0         # kg/m^3

# ---------------- in-plane mismatch: real-space lattice ----------------
def lattice_amplitude(site_potential):
    """Propagator from valence ky=0 (left) to conduction ky=k0 (right)."""
    ny, nx = site_potential.shape
    shift = np.roll(np.eye(ny), 1, axis=0)
    cos_y = (shift + shift.T) / 2
    cos_x = (np.eye(nx, k=1) + np.eye(nx, k=-1)) / 2
    one_y, one_x = np.eye(ny), np.eye(nx)
    valley = cos_y - np.cos(0.85 * np.pi) * one_y
    kinetic_x = np.kron(one_y, one_x - cos_x)
    ramp = np.kron(one_y, np.diag(-0.2 * np.arange(nx)))
    local = np.diag(site_potential.ravel())
    h_c = (gap * np.eye(ny * nx) + np.kron(2.7 * valley @ valley, one_x)
           + kinetic_x + ramp + local)
    h_v = np.kron(cos_y - one_y, one_x) - kinetic_x + ramp + local
    mix = 0.1 * np.eye(ny * nx)
    h = np.block([[h_c, mix], [mix, h_v]])
    y = np.arange(ny)
    left, right = np.zeros(nx), np.zeros(nx)
    left[0], right[-1] = 1, 1
    start = np.concatenate([np.zeros(ny * nx),
                            np.kron(np.ones(ny), left)]) / np.sqrt(ny)
    end = np.concatenate([np.kron(np.exp(0.85j * np.pi * y), right),
                          np.zeros(ny * nx)]) / np.sqrt(ny)
    g = np.linalg.solve((-0.1 + 0.02j) * np.eye(2 * ny * nx) - h, start)
    return abs(np.vdot(end, g))

NY, NX = 40, 8
rows = np.arange(NY)[:, None] * np.ones((1, NX))
amp_perfect = lattice_amplitude(np.zeros((NY, NX)))
amp_wave = lattice_amplitude(0.02 * np.cos(0.85 * np.pi * rows))
amp_wrong = lattice_amplitude(0.02 * np.cos(0.5 * np.pi * rows))
one_site = np.zeros((NY, NX))
one_site[7, 4] = 0.5
amp_dopant = lattice_amplitude(one_site)
assert amp_wave > 1e6 * amp_perfect
assert amp_wave > 1e6 * amp_wrong
assert amp_dopant > 1e6 * amp_perfect

# ---------------- mismatch along the field: Airy overlap ----------------
def overlap_formula(delta, eg, mc, mv, f):
    a = (mv * f / H2) ** (1 / 3)
    b = (mc * f / H2) ** (1 / 3)
    c = (mc * mv / (mc + mv) * f / H2) ** (1 / 3)
    e_star = eg + H2 * delta**2 / (mc + mv)
    return c / (a * b) * mp.airyai(c * e_star / f)

def envelope_product(points, eg, mc, mv, f):
    a = mp.mpf((mv * f / H2) ** (1 / 3))
    b = mp.mpf((mc * f / H2) ** (1 / 3))
    xg = mp.mpf(eg) / mp.mpf(f)
    return [mp.airyai(a * x) * mp.airyai(b * (xg - x)) for x in points]

def overlap_sum(delta, points, product, h):
    return abs(h * mp.fsum(p * mp.expj(mp.mpf(delta) * x)
                           for x, p in zip(points, product)))

h_fine = mp.mpf("0.05")
fine = [i * h_fine for i in range(-360, 641)]
prod_fine = envelope_product(fine, gap, m_long, m_val, field)
for d in (0.0, 3.0, k0):
    direct = overlap_sum(d, fine, prod_fine, h_fine)
    derived = overlap_formula(d, gap, m_long, m_val, field)
    assert abs(direct / derived - 1) < 1e-8
# summing over atomic planes only: reciprocal lattice vectors do not help
h_plane = mp.mpf(a_lat) / 2
planes = [i * h_plane for i in range(-66, 119)]
prod_planes = envelope_product(planes, gap, m_long, m_val, field)
plane_sum = overlap_sum(k0, planes, prod_planes, h_plane)
assert abs(plane_sum / overlap_formula(k0, gap, m_long, m_val, field)
           - 1) < 1e-6

# the smallest vertical gap found by direct search over k
k_scan = np.linspace(-5, 15, 200001)
vertical = gap + H2 * (k_scan - k0)**2 / m_long + H2 * k_scan**2 / m_val
e_star = gap + H2 * k0**2 / (m_long + m_val)
assert abs(vertical.min() - e_star) < 1e-6

def exponent(eg, mc, mv, f):
    mu = mc * mv / (mc + mv)
    return 4 / 3 * np.sqrt(mu / H2) * eg**1.5 / f

def decades_lost(eg_high, f):
    high = overlap_formula(0, eg_high, m_long, m_val, f)
    low = overlap_formula(0, gap, m_long, m_val, f)
    return float(-2 * mp.log10(high / low))

# exponential law against the drop in squared overlap taken by quadrature
J_a = overlap_sum(0, fine, prod_fine, h_fine)
J_b = overlap_sum(k0, fine, prod_fine, h_fine)
log_drop = float(2 * mp.log(J_a / J_b))
exp_drop = (exponent(e_star, m_long, m_val, field)
            - exponent(gap, m_long, m_val, field))
assert abs(log_drop / exp_drop - 1) < 0.03   # algebraic prefactor remains

# spread of phonon wave vectors for the in-plane valleys
mu_t = m_trans * m_val / (m_trans + m_val)
slope_gap = 2 * np.sqrt(mu_t * gap / H2) / field     # 1/eV
sigma_field = np.sqrt((m_trans + m_val) / (2 * H2 * slope_gap))
x = np.linspace(-15, 25, 8001)
aa = (m_val * field / H2) ** (1 / 3)
bb = (m_trans * field / H2) ** (1 / 3)
prod_t = airy(aa * x)[0] * airy(bb * (gap / field - x))[0]
weight = (abs(np.sum(prod_t * np.exp(1j * sigma_field * x)))
          / abs(np.sum(prod_t)))**2
assert abs(weight / np.exp(-0.5) - 1) < 0.05  # Gaussian is leading order
sigma_e = np.sqrt(m_long / (2 * H2 * slope_gap))
sigma_h = np.sqrt(m_val / (2 * H2 * slope_gap))
sigma_plane = np.hypot(sigma_e, sigma_h)
LA_slope = (LA_zone_edge - omega[1]) / (k_zone - k0)
LA_smear = 2 * np.sqrt(2 * np.log(2)) * sigma_plane * LA_slope

# ---------------- occupations and thresholds ----------------
def window_integral(mu_from, mu_to, energy_lost, kt):
    """Integral of f(E-mu_from) * (1-f(E-energy_lost-mu_to)) over E."""
    edge = mu_to + energy_lost
    e = np.arange(min(mu_from, edge) - 45 * kt,
                  max(mu_from, edge) + 45 * kt, kt / 10)
    return np.sum(expit((mu_from - e) / kt)
                  * expit((e - edge) / kt)) * kt / 10

def current_integral(v, temp):
    kt, total = kB * temp, 0.0
    for w, g in zip(omega, strength):
        n = 1 / np.expm1(w / kt)
        total += g * ((n + 1) * (window_integral(v, 0, w, kt)
                                 - window_integral(0, v, w, kt))
                      + n * (window_integral(v, 0, -w, kt)
                             - window_integral(0, v, -w, kt)))
    return total

def window(xx, kt):
    return kt if abs(xx) < 1e-12 else xx / -np.expm1(-xx / kt)

def window_slope(xx, kt):
    u = xx / kt
    if abs(u) < 1e-4:
        return 0.5 + u / 6
    return 1 / -np.expm1(-u) - u / (4 * np.sinh(u / 2)**2)

def conductance(v, temp):
    kt, total = kB * temp, 0.0
    for w, g in zip(omega, strength):
        n = 1 / np.expm1(w / kt)
        total += g * ((n + 1) * (window_slope(v - w, kt)
                                 + window_slope(-v - w, kt))
                      + n * (window_slope(v + w, kt)
                             + window_slope(-v + w, kt)))
    return total

for temp in (4.2, 77.0, 300.0):
    kt = kB * temp
    for v in (-0.0613, 0.0071, 0.0183, 0.0507):
        for w in omega:
            assert abs(window_integral(v, 0, w, kt)
                       - window(v - w, kt)) < 1e-9
        dv = 0.02 * kt
        numeric = (current_integral(v + dv, temp)
                   - current_integral(v - dv, temp)) / (2 * dv)
        assert abs(numeric - conductance(v, temp)) < 1e-3
        elastic = (window_integral(v, 0, 0, kt)
                   - window_integral(0, v, 0, kt))
        assert abs(elastic - v) < 1e-9      # no threshold; ohmic at constant strength

def zero_bias(temp):
    y = omega / (kB * temp)
    return np.sum(strength * 2 * y / (4 * np.sinh(y / 2)**2))

dv = 1e-4
numeric0 = (current_integral(dv, 300) - current_integral(-dv, 300)) / (2 * dv)
assert abs(numeric0 / zero_bias(300) - 1) < 1e-4

# peaks of the second derivative at 4.2 K
T_low = 4.2
kt_low = kB * T_low
v_grid = np.arange(0.002, 0.070, 5e-5)
cond = np.array([conductance(v, T_low) for v in v_grid])
second = np.gradient(cond, v_grid)
inner = second[1:-1]
is_peak = ((inner > second[:-2]) & (inner >= second[2:])
           & (inner > 0.1 * second.max()))
peaks = v_grid[1:-1][is_peak]
assert len(peaks) == 3 and np.max(abs(peaks - omega)) < 1e-4

def peak_shape(u):
    return (u / np.tanh(u / 2) - 2) / (4 * np.sinh(u / 2)**2)

for u in (0.5, 2.0, 5.0):
    s = 0.02
    numeric = (window_integral(u + s, 0, 0, 1.0)
               - 2 * window_integral(u, 0, 0, 1.0)
               + window_integral(u - s, 0, 0, 1.0)) / s**2
    assert abs(numeric - peak_shape(u)) < 1e-4
width_u = 2 * brentq(lambda u: peak_shape(u) - 1 / 12, 1, 6)

# ---------------- junction and neglected effects ----------------
m_dos = (m_long * m_trans**2) ** (1 / 3)
ef_n = H2 * (3 * np.pi**2 * doping / 6) ** (2 / 3) / m_dos
ef_p = H2 * (3 * np.pi**2 * doping) ** (2 / 3) / m_hole_dos
v_built = gap + ef_n + ef_p
eps_nm = eps_r * sc.epsilon_0 / sc.e * 1e-9
width = np.sqrt(4 * eps_nm * v_built / doping)
f_mean, f_peak = v_built / width, 2 * v_built / width
assert f_mean < field < f_peak
assert ef_n > omega.max() and ef_p > omega.max()

def step_size(sign):
    """sign=+1 forward, -1 reverse; TO emission at its own threshold."""
    w = omega[2]
    f = field * np.sqrt(1 - sign * w / v_built)
    return float(overlap_formula(0, gap - sign * w, m_trans, m_val, f))**2

step_ratio = step_size(1) / step_size(-1)

phonon_sq = (sc.hbar**2 * (deform * sc.e)**2
             / (2 * density * omega[2] * sc.e)) / sc.e**2 * 1e27
# crude estimate, probably far too high: the valence-conduction Bloch overlap
# is set to one, although it vanishes by symmetry at the band edges
def dopant_sq(eps):
    pot = sc.e**2 / (sc.epsilon_0 * eps * (k0 * 1e9)**2)
    return doping * 1e27 * pot**2 / sc.e**2 * 1e27

# losses for a uniform field; in an abrupt junction the sharp field changes
# supply part of k0, and the parabolic model loses only about 10 decades
loss_model = decades_lost(e_star, field)
loss_si = decades_lost(vertical_gap_si, field)
loss_peak = decades_lost(vertical_gap_si, f_peak)
assert loss_peak > 5

# ---------------- printed numbers ----------------
print(f"lattice constant, rough: {a_lat} nm; gap, rough: {gap} eV")
print(f"masses long, trans, valence: {m_long}, {m_trans}, {m_val} m0")
print(f"mismatch k0: {k0:.2f} 1/nm; zone edge: {k_zone:.2f} 1/nm")
print(f"doping: {doping*1e21:.1e} cm^-3; field: {field*10:.1f} MV/cm")
print("Lattice propagator to the in-plane valley (1/eV):")
print(f"  perfect: {amp_perfect:.1e}; wave q=k0: {amp_wave:.2e}")
print(f"  wave q=0.5 zone edge: {amp_wrong:.1e}")
print(f"  single impurity: {amp_dopant:.2e}")
print(f"smallest vertical gap, parabolic model: {e_star:.2f} eV")
print(f"exponent, long valley, at gap: "
      f"{exponent(gap, m_long, m_val, field):.1f}")
print(f"exponent, long valley, at vertical gap: "
      f"{exponent(e_star, m_long, m_val, field):.1f}")
print(f"exponent, in-plane valley, phonon-assisted: "
      f"{exponent(gap, m_trans, m_val, field):.1f}")
print(f"elastic loss, uniform field, parabolic model: {loss_model:.1f} decades")
print(f"elastic loss, uniform field, rough {vertical_gap_si} eV gap: {loss_si:.1f} decades")
print(f"same, uniform field equal to the peak value: {loss_peak:.1f} decades")
for nm, w, g, p in zip(names, omega, strength, peaks):
    print(f"{nm}: energy {w*1e3:.0f} meV, strength {g}, "
          f"peak at {p*1e3:.2f} mV")
print(f"kT at {T_low} K: {kt_low*1e3:.3f} meV")
print(f"peak width: {width_u:.2f} kT = {width_u*kt_low*1e3:.2f} meV")
print(f"peak width at 300 K: {width_u*kB*300*1e3:.0f} meV")
# constant tunnelling strength assumed; in this diode the strength falls with
# forward bias, so the cold conductance drops between onsets and the 300 K
# conductance falls instead of rising
print("Phonon conductance, constant tunnelling strength (units of the TA step):")
for v in (0.0, 0.010, 0.030, 0.052, 0.068, -0.030):
    print(f"  V={v*1e3:.0f} mV: {conductance(v, T_low):.3f} at 4.2 K, "
          f"{conductance(v, 300):.2f} at 300 K")
print(f"zero-bias value at 4.2 K: {zero_bias(T_low):.1e} TA steps")
print(f"Fermi energies n, p: {ef_n*1e3:.0f}, {ef_p*1e3:.0f} meV")
print(f"built-in voltage: {v_built:.2f} V; width: {width:.1f} nm")
print(f"mean, peak field: {f_mean*10:.1f}, {f_peak*10:.1f} MV/cm")
print(f"wave-vector spread (sigma) along field: {sigma_field:.2f} 1/nm")
print(f"wave-vector spread (sigma) along k0, no Fermi-energy cut-off: {sigma_plane:.2f} 1/nm")
print(f"LA zone-edge energy, rough: {LA_zone_edge*1e3:.0f} meV")
print(f"LA smearing, full width, no Fermi-energy cut-off: {LA_smear*1e3:.1f} meV")
print(f"TO step, forward/reverse height: {step_ratio:.1f}")
print(f"deformation potential, rough: {deform/100:.0e} eV/cm")
print(f"TO phonon strength: {phonon_sq:.1e} eV^2 nm^3")
print(f"dopant/TO strength, Bloch overlap set to one, static screening: "
      f"{dopant_sq(eps_r)/phonon_sq:.3f}")
print(f"dopant/TO strength, Bloch overlap set to one, no screening: {dopant_sq(1)/phonon_sq:.1f}")
print("every check passed")
```

Running it gives:

```
lattice constant, rough: 0.543 nm; gap, rough: 1.1 eV
masses long, trans, valence: 0.92, 0.19, 0.16 m0
mismatch k0: 9.84 1/nm; zone edge: 11.57 1/nm
doping: 1.0e+20 cm^-3; field: 3.0 MV/cm
Lattice propagator to the in-plane valley (1/eV):
  perfect: 1.7e-19; wave q=k0: 2.78e-05
  wave q=0.5 zone edge: 2.3e-19
  single impurity: 6.63e-06
smallest vertical gap, parabolic model: 4.51 eV
exponent, long valley, at gap: 9.7
exponent, long valley, at vertical gap: 80.6
exponent, in-plane valley, phonon-assisted: 7.7
elastic loss, uniform field, parabolic model: 31.1 decades
elastic loss, uniform field, rough 3.4 eV gap: 18.9 decades
same, uniform field equal to the peak value: 12.7 decades
TA: energy 18 meV, strength 1.0, peak at 18.00 mV
LA: energy 46 meV, strength 0.5, peak at 46.00 mV
TO: energy 58 meV, strength 2.0, peak at 58.00 mV
kT at 4.2 K: 0.362 meV
peak width: 5.44 kT = 1.97 meV
peak width at 300 K: 141 meV
Phonon conductance, constant tunnelling strength (units of the TA step):
  V=0 mV: 0.000 at 4.2 K, 4.39 at 300 K
  V=10 mV: 0.000 at 4.2 K, 4.40 at 300 K
  V=30 mV: 1.000 at 4.2 K, 4.55 at 300 K
  V=52 mV: 1.500 at 4.2 K, 4.83 at 300 K
  V=68 mV: 3.500 at 4.2 K, 5.07 at 300 K
  V=-30 mV: 1.000 at 4.2 K, 4.55 at 300 K
zero-bias value at 4.2 K: 2.5e-20 TA steps
Fermi energies n, p: 74, 131 meV
built-in voltage: 1.30 V; width: 5.8 nm
mean, peak field: 2.2, 4.5 MV/cm
wave-vector spread (sigma) along field: 0.66 1/nm
wave-vector spread (sigma) along k0, no Fermi-energy cut-off: 1.16 1/nm
LA zone-edge energy, rough: 51 meV
LA smearing, full width, no Fermi-energy cut-off: 7.9 meV
TO step, forward/reverse height: 2.6
deformation potential, rough: 5e+08 eV/cm
TO phonon strength: 6.4e-04 eV^2 nm^3
dopant/TO strength, Bloch overlap set to one, static screening: 0.040
dopant/TO strength, Bloch overlap set to one, no screening: 5.4
every check passed
```
